# Does a straight Arrhenius plot justify extrapolating contact lifetimes?: test program

```python
# RESULT UNDER TEST
# Two independent failure mechanisms compete; the first event ends the life.
# Mechanism i: survival exp(-(t/tau_i)^m), tau_i = tau_ref_i*exp(E_i*(b-b_ref)),
# b = 1/(kB*T), E_1 > E_2.  Then ln(characteristic life eta) is concave in b,
# so a straight Arrhenius line fitted at hot stress temperatures overestimates
# the life at colder use temperatures, where mechanism 2 can dominate.
# Symbols: m = Weibull shape, w2 = fraction of failures caused by mechanism 2,
# T in K, energies in eV, times in h.  Model parameters are round rough values.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma, polygamma

KB = constants.k / constants.e
HOURS_PER_YEAR = constants.Julian_year / constants.hour
E = np.array([1.6, 0.7])
TAU_REF = np.array([100.0, 5000.0])
T_REF, T_USE = 550.0, 400.0
T_STRESS = np.array([550.0, 525.0, 500.0])
m, n = 2.0, 30
TARGET_YEARS, TARGET_FRACTION = 10.0, 1e-3


def inv(T):
    return 1.0 / (KB * T)


b_ref, b_use, b_stress = inv(T_REF), inv(T_USE), inv(T_STRESS)


def log_taus(b, energies=E, tau_ref=TAU_REF):
    return np.log(tau_ref) + energies * (b - b_ref)


def log_time_at(failed, logs, shapes):
    """ln of the time at which the product of survivals is 1 - failed."""
    logs, shapes = np.asarray(logs), np.asarray(shapes)
    goal = -np.log1p(-failed)

    def excess(x):
        return np.sum(np.exp(shapes * (x - logs))) - goal
    return brentq(excess, logs.min() - 20.0, logs.min() + 1.0,
                  xtol=1e-13, rtol=1e-14)


def log_eta_numeric(b):
    return log_time_at(1 - np.exp(-1.0), log_taus(b), [m, m])


def share_by_quadrature(logs, m1, m2):
    """Fraction of failures from mechanism 2: integral of f2(t)*S1(t)."""
    scale = np.exp(min(logs))
    a1, a2 = np.exp(logs[0]) / scale, np.exp(logs[1]) / scale

    def density(x):
        return (m2 / a2 * (x / a2) ** (m2 - 1)
                * np.exp(-(x / a1) ** m1 - (x / a2) ** m2))
    return quad(density, 0, 4, epsabs=1e-12)[0] + quad(
        density, 4, 40, epsabs=1e-12)[0]


# Derived formulas
def log_eta_formula(b):
    return -np.log(np.sum(np.exp(-m * log_taus(b)))) / m


def shares_formula(b):
    return np.exp(m * (log_eta_formula(b) - log_taus(b)))


dE = E[0] - E[1]
b_cross = b_ref + np.log(TAU_REF[1] / TAU_REF[0]) / dE
T_cross = 1 / (KB * b_cross)

# Life, failure shares, slope and curvature against the definition
for T in (550.0, 500.0, T_cross, 430.0, 400.0):
    b, h = inv(T), 0.01
    w = shares_formula(b)
    assert abs(log_eta_numeric(b) - log_eta_formula(b)) < 1e-10
    assert abs(share_by_quadrature(log_taus(b), m, m) - w[1]) < 1e-7
    low, mid, high = [log_eta_numeric(b + s * h) for s in (-1, 0, 1)]
    assert abs((high - low) / (2 * h) - w @ E) < 1e-4
    assert abs((high - 2 * mid + low) / h**2 + m * w[0] * w[1] * dE**2) < 1e-4
    gap = log_taus(b)[0] - log_eta_numeric(b)
    assert abs(gap - np.log1p(np.exp(m * dE * (b - b_cross))) / m) < 1e-10
T_half = brentq(lambda T: share_by_quadrature(log_taus(inv(T)), m, m) - 0.5,
                410, 540)
assert abs(T_half - T_cross) < 1e-3

# Sign of the extrapolation error for random models, windows and weights
rng = np.random.default_rng(7)
for _ in range(300):
    k = rng.integers(3, 7)
    x = np.linspace(21.0, 23.5, k) + rng.uniform(-0.1, 0.1, k)
    e1, de = rng.uniform(1.2, 2.0), rng.uniform(0.3, 1.1)
    shape, bx = rng.uniform(0.8, 3.0), rng.uniform(22.0, 27.0)

    def life(b):
        logs = [10 + e1 * (b - bx), 10 + (e1 - de) * (b - bx)]
        return log_time_at(1 - np.exp(-1.0), logs, [shape, shape])
    y = np.array([life(b) for b in x])
    line = np.polyfit(x - 22, y, 1, w=rng.uniform(0.5, 2.0, k))
    cold = x.max() + rng.uniform(0.5, 8.0)
    assert np.polyval(line, cold - 22) > life(cold)

# Noise-free straight-line analysis of the example
y_stress = np.array([log_eta_numeric(b) for b in b_stress])
b_mean = b_stress.mean()
line = np.polyfit(b_stress - b_mean, y_stress, 1)
residual = y_stress - np.polyval(line, b_stress - b_mean)
R2 = 1 - np.sum(residual**2) / np.sum((y_stress - y_stress.mean())**2)
log_line = np.polyval(line, b_use - b_mean)
log_true = log_eta_numeric(b_use)
eta_line, eta_true = np.exp(log_line), np.exp(log_true)
over = eta_line / eta_true
over_formula = (1 + np.exp(m * dE * (b_use - b_cross))) ** (1 / m)
assert over > 10 and abs(over / over_formula - 1) < 0.1
# Cause: with the hidden mechanism removed the line is nearly right
tau_use = np.exp(log_taus(b_use))
assert abs(eta_line / tau_use[0] - 1) < 0.1

t_target = TARGET_YEARS * HOURS_PER_YEAR
failed_line = -np.expm1(-(t_target / eta_line) ** m)
failed_true = -np.expm1(-np.sum((t_target / tau_use) ** m))
early = (-np.log1p(-TARGET_FRACTION)) ** (1 / m)
assert failed_line < TARGET_FRACTION < failed_true

# Simulated stress tests: latent times drawn, smaller one observed
sigma = np.sqrt(polygamma(1, n)) / m
Sxx = np.sum((b_stress - b_mean) ** 2)
extrap = 1 / 3 + (b_use - b_mean) * (b_stress - b_mean) / Sxx
se_use = sigma * np.linalg.norm(extrap)
contrast = np.cross(np.ones(3), b_stress)
contrast /= np.linalg.norm(contrast)
RUNS = 20000


def simulate(lives1, lives2):
    t1 = lives1[None, :, None] * rng.weibull(m, (RUNS, 3, n))
    t2 = lives2[None, :, None] * rng.weibull(m, (RUNS, 3, n))
    t = np.minimum(t1, t2)
    bias = digamma(n) - np.log(n)
    log_eta = (np.log(np.mean(t**m, axis=2)) - bias) / m
    return log_eta, np.sum(t2 < t1, axis=(1, 2))


taus = np.exp(np.array([log_taus(b) for b in b_stress]))
estimates, hidden = simulate(taus[:, 0], taus[:, 1])
predicted = estimates @ extrap
rejected = np.mean(np.abs(estimates @ contrast) > 1.96 * sigma)
misled = np.mean(predicted - 1.645 * se_use > log_true)
w2_stress = np.array([shares_formula(b)[1] for b in b_stress])
none_formula = np.prod((1 - w2_stress) ** n)
none_simulated = np.mean(hidden == 0)
control, _ = simulate(taus[:, 0], np.full(3, np.inf))
misled_control = np.mean(control @ extrap - 1.645 * se_use
                         > log_taus(b_use)[0])
assert abs(np.std(predicted) / se_use - 1) < 0.03
assert abs(none_simulated - none_formula) < 0.015
assert 0.035 < rejected < 0.07
assert misled > 0.99 and 0.03 < misled_control < 0.07


# Smallest hidden life compatible (5 % level) with no hidden failure seen
def hidden_limit(energy):
    rise = energy * (b_stress - b_ref)

    def f(x):
        ratio = np.exp(m * (y_stress - x - rise))
        return n * np.sum(np.log1p(-ratio)) - np.log(0.05)
    start = np.max(y_stress - rise)
    return brentq(f, start + 1e-6, start + 10)


x_lim = hidden_limit(E[1])
tau2_lim = np.exp(x_lim + E[1] * (b_stress - b_ref))
tau1_lim = (np.exp(-m * y_stress) - tau2_lim ** (-m)) ** (-1 / m)
_, hidden_lim = simulate(tau1_lim, tau2_lim)
assert abs(np.mean(hidden_lim == 0) - 0.05) < 0.008

# Opposite case: both stages needed one after the other, times add
seq_line = np.polyfit(b_stress - b_mean, np.log(taus.sum(axis=1)), 1)
seq_ratio = tau_use.sum() / np.exp(np.polyval(seq_line, b_use - b_mean))
assert seq_ratio > 1

# Neglected effects, hidden life anchored at the coldest stress temperature
T_cold, b_cold = T_STRESS[-1], b_stress[-1]
T_FREE, STRESS_POWER, HEATING, OVEN_ERROR, E_ERROR = 650.0, 2, 5.0, 2.0, 0.1
f_energy = np.exp(-E_ERROR * (b_use - b_cold))
f_prefactor = T_USE / T_cold
f_stress = ((T_FREE - T_cold) / (T_FREE - T_USE)) ** STRESS_POWER
f_heating = np.exp(log_eta_numeric(inv(T_USE + HEATING)) - log_true)
y_oven = y_stress.copy()
y_oven[-1] = log_eta_numeric(inv(T_cold + OVEN_ERROR))
f_oven = np.exp(y_oven @ extrap - log_line)

print(f"Activation energies, visible and hidden: {E[0]:.1f}, {E[1]:.1f} eV")
print(f"Lives at {T_REF:.0f} K, visible and hidden: "
      f"{TAU_REF[0]:.0f}, {TAU_REF[1]:.0f} h")
print(f"Weibull shape: {m:.0f}; contacts per temperature: {n}")
for i, T in enumerate(T_STRESS):
    print(f"{T:.0f} K: 1/kT {b_stress[i]:.3f} 1/eV; tau1 {taus[i,0]:.1f} h; "
          f"tau2 {taus[i,1]:.0f} h; eta {np.exp(y_stress[i]):.1f} h; "
          f"hidden share {100*w2_stress[i]:.3f} %")
print(f"Use temperature: {T_USE:.0f} K; 1/kT {b_use:.3f} 1/eV")
print(f"Crossover temperature: {T_cross:.1f} K; 1/kT {b_cross:.3f} 1/eV")
print(f"Fitted activation energy: {line[0]:.4f} eV")
print(f"R squared of noise-free line: {R2:.7f}")
print(f"Largest residual in ln(life): {np.max(np.abs(residual)):.5f}")
print(f"Standard error of ln(life) per temperature: {sigma:.4f}")
print(f"Local activation energy at {T_cold:.0f} K: "
      f"{shares_formula(b_cold) @ E:.4f} eV")
print(f"Local activation energy at use: {shares_formula(b_use) @ E:.4f} eV")
print(f"Visible life at use: {tau_use[0]:.3e} h")
print(f"Hidden life at use: {tau_use[1]:.3e} h")
print(f"Characteristic life at use, line: {eta_line:.3e} h")
print(f"Characteristic life at use, true: {eta_true:.3e} h")
print(f"Overestimate, fitted line: factor {over:.1f}")
print(f"Overestimate, closed formula tau1/eta: factor {over_formula:.1f}")
print(f"Hidden share of failures at use: {100*shares_formula(b_use)[1]:.2f} %")
print(f"Requirement: {100*TARGET_FRACTION:.1f} % failed at "
      f"{TARGET_YEARS:.0f} years = {t_target:.0f} h")
print(f"Failed at that time, line: {1e6*failed_line:.1f} ppm")
print(f"Failed at that time, true: {1e6*failed_true:.0f} ppm")
for name, eta in (("line", eta_line), ("true", eta_true)):
    print(f"Time to 0.1 % failed, {name}: {early*eta:.3e} h = "
          f"{early*eta/HOURS_PER_YEAR:.1f} years")
print(f"Standard error of extrapolated ln(life): {se_use:.3f}")
print(f"Error of line in ln(life): {log_line-log_true:.3f} = "
      f"{(log_line-log_true)/se_use:.1f} standard errors")
print(f"Simulated tests: {RUNS}; straightness rejected: {100*rejected:.1f} %")
print(f"Lower 95 % limit above true life: {100*misled:.1f} % of tests")
print(f"Same, hidden mechanism removed: {100*misled_control:.1f} % of tests")
print(f"Expected hidden failures in {3*n} contacts: {n*w2_stress.sum():.2f}")
print(f"Chance of no hidden failure: formula {100*none_formula:.1f} %, "
      f"simulated {100*none_simulated:.1f} %")
print(f"Hidden failures expected in 1000 contacts at {T_cold:.0f} K: "
      f"{1000*w2_stress[-1]:.1f}")
for energy in (0.5, 0.7, 0.9):
    limit = np.exp(hidden_limit(energy) + energy * (b_use - b_ref))
    print(f"No hidden failure seen, assumed E2 {energy:.1f} eV: 0.1 % life "
          f"at use at least {early*limit/HOURS_PER_YEAR:.2f} years")
print(f"Sequential stages: true life / line at use = {seq_ratio:.1f}")
for m2 in (1.0, 3.0):
    count = n * share_by_quadrature(log_taus(b_cold), m, m2)
    t_early = np.exp(log_time_at(TARGET_FRACTION, log_taus(b_use), [m, m2]))
    print(f"Hidden shape {m2:.0f}: {count:.2f} hidden failures of {n} at "
          f"{T_cold:.0f} K; 0.1 % life at use "
          f"{t_early/HOURS_PER_YEAR:.2f} years")
print(f"E2 lower by {E_ERROR:.1f} eV: hidden life at use x {f_energy:.2f}")
print(f"Rate prefactor 1/T: hidden life at use x {f_prefactor:.2f}")
print(f"Driving stress (T0-T)^{STRESS_POWER}, T0 {T_FREE:.0f} K: "
      f"hidden life at use x {f_stress:.2f}")
print(f"Self-heating {HEATING:.0f} K in use: true life x {f_heating:.2f}")
print(f"Oven {OVEN_ERROR:.0f} K too hot at {T_cold:.0f} K: "
      f"line's life at use x {f_oven:.2f}")
print(f"Visible mechanism alone, failed at {TARGET_YEARS:.0f} years: "
      f"{-1e6*np.expm1(-(t_target/tau_use[0])**m):.1f} ppm")
print("tests ok")
```

It prints:

```
Activation energies, visible and hidden: 1.6, 0.7 eV
Lives at 550 K, visible and hidden: 100, 5000 h
Weibull shape: 2; contacts per temperature: 30
550 K: 1/kT 21.099 1/eV; tau1 100.0 h; tau2 5000 h; eta 100.0 h; hidden share 0.040 %
525 K: 1/kT 22.104 1/eV; tau1 499.1 h; tau2 10102 h; eta 498.5 h; hidden share 0.243 %
500 K: 1/kT 23.209 1/eV; tau1 2924.9 h; tau2 21898 h; eta 2899.2 h; hidden share 1.753 %
Use temperature: 400 K; 1/kT 29.011 1/eV
Crossover temperature: 456.0 K; 1/kT 25.446 1/eV
Fitted activation energy: 1.5959 eV
R squared of noise-free line: 0.9999989
Largest residual in ln(life): 0.00206
Standard error of ln(life) per temperature: 0.0921
Local activation energy at 500 K: 1.5842 eV
Local activation energy at use: 0.7015 eV
Visible life at use: 3.147e+07 h
Hidden life at use: 1.272e+06 h
Characteristic life at use, line: 3.049e+07 h
Characteristic life at use, true: 1.270e+06 h
Overestimate, fitted line: factor 24.0
Overestimate, closed formula tau1/eta: factor 24.8
Hidden share of failures at use: 99.84 %
Requirement: 0.1 % failed at 10 years = 87660 h
Failed at that time, line: 8.3 ppm
Failed at that time, true: 4749 ppm
Time to 0.1 % failed, line: 9.643e+05 h = 110.0 years
Time to 0.1 % failed, true: 4.019e+04 h = 4.6 years
Standard error of extrapolated ln(life): 0.427
Error of line in ln(life): 3.178 = 7.4 standard errors
Simulated tests: 20000; straightness rejected: 5.1 %
Lower 95 % limit above true life: 100.0 % of tests
Same, hidden mechanism removed: 4.7 % of tests
Expected hidden failures in 90 contacts: 0.61
Chance of no hidden failure: formula 54.0 %, simulated 54.0 %
Hidden failures expected in 1000 contacts at 500 K: 17.5
No hidden failure seen, assumed E2 0.5 eV: 0.1 % life at use at least 0.64 years
No hidden failure seen, assumed E2 0.7 eV: 0.1 % life at use at least 2.11 years
No hidden failure seen, assumed E2 0.9 eV: 0.1 % life at use at least 7.02 years
Sequential stages: true life / line at use = 17.1
Hidden shape 1: 3.30 hidden failures of 30 at 500 K; 0.1 % life at use 0.15 years
Hidden shape 3: 0.09 hidden failures of 30 at 500 K; 0.1 % life at use 14.43 years
E2 lower by 0.1 eV: hidden life at use x 0.56
Rate prefactor 1/T: hidden life at use x 0.80
Driving stress (T0-T)^2, T0 650 K: hidden life at use x 0.36
Self-heating 5 K in use: true life x 0.78
Oven 2 K too hot at 500 K: line's life at use x 0.59
Visible mechanism alone, failed at 10 years: 7.8 ppm
tests ok
```
